**Matching a solar thermoelectric generator to its load and to its absorber**

A thermoelectric generator has Seebeck coefficient α, internal resistance R and open-circuit thermal conductance K₀. Exchangers of total conductance Kₓ lie in series with it, and a small temperature difference ΔT spans the whole chain near the temperature T. With Z = α²/(K₀R) and load resistance R_L, the largest load power at fixed Z, Kₓ, T and ΔT is

P_max = Z Kₓ ΔT² / [4(1 + √(1 + ZT))²],

reached at R_L/R = Kₓ/K₀ = √(1 + ZT), with ΔT/2 across the legs.

Abbreviations: m = R_L/R, k = Kₓ/K₀, M = √(1 + ZT). All conductances and resistances are positive, and α > 0.

**The device and its source**

**1. "At fixed Z": what may vary.** The model generator is a chip-mounted module of N couples, each with one p-type and one n-type leg of doped semiconductor. The legs are electrically in series and thermally in parallel. Every leg has cross-section a, length ℓ, electrical conductivity g and thermal conductivity κ; the Seebeck coefficients are +s and −s. Contact resistance and heat leakage around the legs are set to zero. Then

α = 2Ns, R = 2Nℓ/(ga), K₀ = 2Nκa/ℓ.

The product K₀R = 4N²κ/g does not contain ℓ, so Z = s²g/κ is a material quantity. Changing ℓ at fixed N and a moves K₀ freely, while α stays and R follows as α²/(ZK₀). This is the freedom used to match the heat side.

**2. "Small ΔT": which terms go.** Let the legs run from T_h to T_c, with θ = T_h − T_c. Count the current I positive in the direction in which αθ drives it. For s, g and κ independent of temperature there is no Thomson heat, and the heats at the two ends are

Q_h = K₀θ + αT_h I − ½I²R (entering at the hot end),
Q_c = K₀θ + αT_c I + ½I²R (leaving at the cold end).

The Peltier terms use the Kelvin relation, by which the Peltier coefficient is αT. Since I = αθ/(R + R_L) is of first order in θ, Joule heat is of second order. So is the change made by writing T for T_h or T_c in the Peltier terms. To first order both heats are therefore

Q = K₀θ + αTI.

The power is Q_h − Q_c = αθI − I²R, which is of second order. Subtracting the two first-order heats would give zero. The power must come from the electrical expression, into which first-order values of θ and I may be put.

**3. "In series": where the absorber sits.** An absorber of area A is joined to the hot ends and shares their temperature T_h. It takes up sunlight at the fixed rate q per area. Its front, of emittance ε, exchanges thermal radiation with surroundings at T; for this radiation its absorptance is also ε. Its back loses no heat except into the legs. With the Stefan–Boltzmann constant σ,

qA = εσA(T_h⁴ − T⁴) + Q_h.

Radiation loss and generator are two parallel exits for the absorbed heat. The series form appears after linearization. To first order T_h⁴ − T⁴ = 4T³(T_h − T), so the loss is K_r(T_h − T) with

K_r = 4εσT³A.

Define ΔT = qA/K_r = q/(4εσT³). This is the linearized temperature excess of an absorber from which no heat is drawn. The balance becomes

T_h − T = ΔT − Q/K_r.

A sink of conductance K_c joins the cold ends to the ambient at T, which gives T_c − T = Q/K_c. Subtraction yields

θ = ΔT − Q/Kₓ, with 1/Kₓ = 1/K_r + 1/K_c,

or Q = Kₓ(ΔT − θ). A fixed heat input with a parallel loss thus acts on the legs as a fixed temperature difference behind a series conductance.

**First derivation: eliminate the heat side, then match twice**

**4. "K_eff": the load changes the heat conductance.** Insert I = αθ/[R(1 + m)] into Q:

Q = K₀θ + α²Tθ/[R(1 + m)] = K_eff θ, K_eff = K₀[1 + ZT/(1 + m)].

The conductance goes from K₀ at open circuit (m → ∞) to K₀(1 + ZT) at short circuit (m → 0). The heat side therefore cannot be matched before the load is known.

**5. "Apparent resistance": the source changes the electrical side.** Leave I free for the moment. Equating the heat delivered by the source to the heat taken by the legs,

Kₓ(ΔT − θ) = K₀θ + αTI,

gives θ = (KₓΔT − αTI)/(Kₓ + K₀). The terminal voltage V = αθ − IR is then a straight line in I:

V = V_oc − I R_app,
V_oc = αΔT Kₓ/(Kₓ + K₀),
R_app = R + α²T/(Kₓ + K₀).

The second part of R_app dissipates nothing in the legs. It records that current draws Peltier heat through the exchangers, lowers θ, and with it lowers the driving voltage.

**6. "Matched load": matched to R_app.** The load receives P = V_oc²R_L/(R_app + R_L)². Because

(R_app + R_L)² = 4R_app R_L + (R_app − R_L)²,

the power obeys P ≤ V_oc²/(4R_app), with equality at R_L = R_app. Division by R turns this condition into

m = 1 + ZT/(1 + k),

since α²T/[R(Kₓ + K₀)] = ZT·K₀/(Kₓ + K₀). This settles the load for any given module, whether or not its leg length has been optimized.

**7. "Matched conductance": the remaining maximum.** Write the matched power in terms of k. The pieces are

V_oc² = α²ΔT²k²/(1 + k)²,
R_app = R(1 + k + ZT)/(1 + k),
α²/R = ZK₀, and K₀k = Kₓ.

Together they give

V_oc²/(4R_app) = (ZKₓΔT²/4)·G(k), G(k) = k/[(1 + k)(1 + k + ZT)].

The prefactor is fixed. The logarithmic derivative of G is

1/k − 1/(1 + k) − 1/(1 + k + ZT) = (1 + ZT − k²)/[k(1 + k)(1 + k + ZT)].

It is positive for k < M and negative for k > M. Hence k = M is the maximum over all positive k. There 1 + k + ZT = M² + M = M(1 + M), so G(M) = 1/(1 + M)², and

P_max = ZKₓΔT²/[4(1 + M)²].

For each k the load was already the best one, so this is the joint maximum over k and m.

**8. "Simultaneous": both matches hold at one point.** With k = M and ZT = M² − 1 = (M − 1)(M + 1), the load condition gives

m = 1 + (M² − 1)/(1 + M) = M.

The same algebra gives K_eff = K₀[1 + (M − 1)] = MK₀ = Kₓ. The heat side is matched to the loaded conductance K_eff, and the load to the apparent resistance R_app. Equal conductances in series share ΔT equally, hence θ = ΔT/2.

**9. Why the two ratios coincide.** For arbitrary m and k, the elimination above leads to

P = ZKₓΔT²·km/[(1 + m)(1 + k) + ZT]².

Exchanging k and m leaves this unchanged. The electrical ratio and the thermal ratio play the same part, and their optimum values agree.

The formula also prices a tempting shortcut, m = k = 1, which matches R_L to the bare R and Kₓ to the bare K₀. It delivers the fraction [2(1 + M)/(4 + ZT)]² of P_max. Since 4 + ZT − 2(1 + M) = (M − 1)², this fraction is below one for every ZT > 0.

**Second derivation: bound the reversible power and its usable share**

**10. New variables.** This route starts again from the two first-order relations Q = Kₓ(ΔT − θ) and Q = K₀θ + αTI, and from P = αθI − I²R. It uses neither K_eff nor R_app. Let

u = αTI/Q

be the share of the heat that the current carries. The conducted share is 1 − u, so K₀θ = (1 − u)Q.

The ranges follow from signs. With a finite passive load, I has the sign of θ, and so has Q. If θ ≤ 0, the source relation would make Q positive, a contradiction. If θ ≥ ΔT, it would make Q zero or negative, again a contradiction. Thus 0 < θ < ΔT, both parts of Q are positive, and 0 < u < 1. Open circuit gives P = 0 and cannot be the maximum.

**11. The power splits into two factors.** The driving term is αθI = uQθ/T. For the Joule term use R = α²/(ZK₀), I = uQ/(αT) and K₀ = (1 − u)Q/θ:

I²R = u²Q²/(ZT²K₀) = (Qθ/T)·u²/[ZT(1 − u)].

Therefore

P = (Qθ/T)·F(u), F(u) = u − u²/[ZT(1 − u)].

The first factor is the leading-order power of a reversible engine that takes heat Q across θ, by Carnot's theorem. The second is the share of it that the legs deliver. The missing part, Qθ/T − P = K₀θ²/T + I²R, is T times the entropy production by conduction and by Joule heating.

The factors can be chosen separately. Any θ between 0 and ΔT fixes Q; any u between 0 and 1 then fixes K₀ and I, both positive. Where F(u) > 0, the voltage P/I is positive, so a positive R_L realizes the choice.

**12. First bound: the source.** Completing the square gives

Qθ = Kₓθ(ΔT − θ) = Kₓ[ΔT²/4 − (θ − ΔT/2)²] ≤ KₓΔT²/4.

Equality requires θ = ΔT/2. This bound and its equality condition contain neither Z nor the load.

**13. Second bound: the legs.** Put w = 1 − u. Since (1 − w)²/w = 1/w − 2 + w,

F = 1 + 2/(ZT) − [(1 + ZT)w + 1/w]/(ZT).

The bracket is again a square plus a constant:

M²w + 1/w = (M√w − 1/√w)² + 2M ≥ 2M.

Equality requires w = 1/M. Consequently

F ≤ (ZT + 2 − 2M)/(ZT) = (M − 1)²/(M² − 1) = (M − 1)/(M + 1).

**14. Product of the bounds.** Both equalities can be met together, so

P_max = (KₓΔT²/4T)·(M − 1)/(M + 1).

With M − 1 = ZT/(M + 1) this is ZKₓΔT²/[4(1 + M)²], the earlier result. No derivative was taken, and the bound covers every admissible operating point.

**15. Back to hardware.** The optimum was found as θ = ΔT/2 and w = 1/M. The source relation gives Q = KₓΔT/2, and therefore

K₀ = wQ/θ = Kₓ/M.

For the load, use R + R_L = αθ/I:

1 + m = αθ/(IR) = ZT·K₀θ/(uQ) = ZT(1 − u)/u = ZT/(M − 1) = M + 1.

Hence m = M, and both matching ratios are recovered.

**A model absorber in numbers**

**16. From flux to leg length.** Take T = 300 K. All other inputs here are assumed parameters of the model: q = 50 W/m², ε = 0.9, A = 1 cm², K_c = 0.01 W/K, N = 50, square legs of side 0.02 mm, s = 2 × 10⁻⁴ V/K, g = 10⁵ A/(V m) and κ = 1.5 W/(m K).

The source has ΔT = 9.07 K, K_r = 5.51 × 10⁻⁴ W/K and Kₓ = 5.22 × 10⁻⁴ W/K. The legs have ZT = 0.800, so M = 1.34. Matching then fixes the design:

- K₀ = 3.89 × 10⁻⁴ W/K, hence ℓ = 0.154 mm
- R = 385 Ω and R_L = 517 Ω
- P_max = 5.23 × 10⁻⁶ W, a fraction 0.00105 of the absorbed sunlight

The shortcut m = k = 1 would give 0.952 of this power.

**17. Half of ΔT is not half of the sunlight.** At the optimum Q = KₓΔT/2, while the absorbed power is K_rΔT. The fraction radiated away is therefore 1 − Kₓ/(2K_r), here 0.526. It tends to one half when K_c becomes much larger than K_r.

**18. Restoring the second-order terms.** Keep this design and solve the balances of comments 2 and 3 with the full T⁴ law, the end temperatures T_h and T_c, and Joule heat. The legs then receive the fraction 0.4931 of the same linearized ΔT, and the load power is 5.08 × 10⁻⁶ W. This differs from P_max by less than a tenth. With q multiplied by 0.001, and ΔT scaled with it, the fraction becomes 0.49999, in accord with the first-order value 1/2.

**What each route assumes**

**19. Shared premises.** Both routes take temperature-independent leg properties, the Kelvin relation, no contact resistance, no heat bypass, and leading order in ΔT. Both hold Z, Kₓ, T and ΔT fixed while K₀ and the load vary. For the solar absorber this means fixed q, ε, A and K_c.

**20. The first route.** It assumes a linear source, Q = Kₓ(ΔT − θ), because the straight line V(I) rests on it. It also describes the load by a resistance R_L. Free choice of K₀ enters only in comment 7. If the leg length is prescribed, comments 4 to 6 still stand, and m = 1 + ZT/(1 + k) is the best load.

**21. The second route.** It needs free choice of K₀ only to meet both equalities together, since u and θ could not otherwise be chosen separately. It needs the linear source only for the bound in comment 12 and for the values derived from it. Suppose instead that the source supplies some other positive heat Q(θ), with θ still small compared with T. The factorization P = (Qθ/T)F(u) survives, and so do w = 1/M and m = M. If θQ(θ) has a maximum at small θ, the leg difference is the one that attains it, and the match reads K₀ = Q/(Mθ) at that point. The ratio m = M thus belongs to the legs, while the division of ΔT into halves belongs to the linear source.